# Compression Can Soften Phonons: Transverse Acoustic Modes in Silicon-Like Crystals: verification in Python

```python
"""Softening of transverse acoustic (TA) phonons in a compressed diamond lattice.

Result under test, for the TA mode at the zone-boundary point X:
    M w^2 = 4 V'(r)/r + (32/3) K(r)/r^2
    gamma = (p+2)/6 - V''(r0) r0^2/(16 K0)      at zero pressure
Symbols: r bond length, r0 its zero-pressure value, V bond energy (Morse),
K(r) = K0 (r0/r)^p angular stiffness, kappa coupling of neighbouring angles
in a planar zigzag chain (same power law), M atomic mass, w frequency,
gamma = -d ln w / d ln volume.  "Stiffness" below means M w^2 in eV/A^2.
Wave vectors are in units of 2 pi / a, with a the cubic lattice constant.
The reference road is numerical differentiation of the full nonlinear energy.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

R0, DEPTH, ALPHA = 2.35, 2.3, 1.5            # A, eV, 1/A
K0, KAPPA0, POWER, MASS = 1.2, 0.5, 8.0, 28.0  # eV, eV, 1, u
GPA = sc.e / 1e-30 / 1e9                     # GPa per eV/A^3
HB2M = sc.hbar**2 / (MASS * sc.atomic_mass * 1e-20 * sc.e)  # eV A^2
KT = sc.k * 300.0 / sc.e                     # eV
SIGNS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
NHAT = SIGNS / np.sqrt(3.0)
OFFDIAG = 1.0 - np.eye(4)


def morse(r, rmin=R0):
    e = np.exp(-ALPHA * (r - rmin))
    return DEPTH * (e * e - 2 * e)


def morse_d1(r, rmin=R0):
    e = np.exp(-ALPHA * (r - rmin))
    return 2 * DEPTH * ALPHA * (e - e * e)


def morse_d2(r, rmin=R0):
    e = np.exp(-ALPHA * (r - rmin))
    return 2 * DEPTH * ALPHA**2 * (2 * e * e - e)


def volume(r):
    """Volume of the two-atom primitive cell."""
    return (4 * r / np.sqrt(3))**3 / 4


def pressure(r):
    return -np.sqrt(3) * morse_d1(r) / (4 * r * r)


# ---------- reference road: nonlinear energy of a periodic supercell ----------
def make_cell(nx):
    """nx cubic cells along x; integer positions in units of a/4."""
    size = np.array([4 * nx, 4, 4])
    base = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    first = np.array([b + [4 * c, 0, 0] for c in range(nx) for b in base])
    second = (first + 1) % size
    index = {tuple(s): n for n, s in enumerate(second)}
    to_b = np.array([[index[tuple((f + s) % size)] for s in SIGNS]
                     for f in first])
    to_a = np.argsort(to_b, axis=0)
    return first, second, to_b, to_a


def bond_vectors(r, u, cell):
    n = len(cell[0])
    return r * NHAT + u[:, n + cell[2]] - u[:, :n, None, :]


def energy(r, u, cell, k0=K0, rmin=R0):
    """Total energy for a batch of displacement sets u[batch, atom, xyz]."""
    to_b, to_a = cell[2], cell[3]
    idx = np.arange(4)
    bonds = bond_vectors(r, u, cell)
    total = morse(np.linalg.norm(bonds, axis=-1), rmin).sum(axis=(1, 2))

    def angle_terms(vec):
        length = np.linalg.norm(vec, axis=-1)
        prod = length[..., :, None] * length[..., None, :]
        cosine = np.einsum('naix,najx->naij', vec, vec) / prod
        return OFFDIAG * (R0**2 / prod)**(POWER / 4) * (cosine + 1 / 3)

    ang_a = angle_terms(bonds)
    ang_b = angle_terms(bonds[:, to_a, idx])
    total = total + 0.25 * k0 * ((ang_a**2).sum(axis=(1, 2, 3))
                                 + (ang_b**2).sum(axis=(1, 2, 3)))
    partner = ang_b[:, to_b, idx]
    return total + KAPPA0 * (ang_a * partner).sum(axis=(1, 2, 3))


def hessian_eigenvalues(r, cell, h=5e-4, **kw):
    m = 6 * len(cell[0])
    i, j = np.triu_indices(m)
    rows = np.arange(len(i))
    second = np.zeros(len(i))
    for si in (1, -1):
        for sj in (1, -1):
            u = np.zeros((len(i), m))
            u[rows, i] += si * h
            u[rows, j] += sj * h
            second += si * sj * energy(r, u.reshape(len(i), -1, 3), cell, **kw)
    hess = np.zeros((m, m))
    hess[i, j] = second / (4 * h * h)
    hess[j, i] = hess[i, j]
    return np.linalg.eigvalsh(hess)


# ---------- derived road: dynamical matrix and closed formulas ----------
def dynamical(q, r):
    phase = np.exp(0.5j * np.pi * (SIGNS @ np.asarray(q, float)))
    eye = np.eye(3)
    rel_a = [np.hstack([-eye, f * eye]) for f in phase]
    rel_b = [np.hstack([np.conj(f) * eye, -eye]) for f in phase]
    along, across = morse_d2(r), morse_d1(r) / r
    scale = (R0 / r)**POWER
    mat = np.zeros((6, 6), complex)
    for n, rel in zip(NHAT, rel_a):
        nn = np.outer(n, n)
        mat += rel.conj().T @ (along * nn + across * (eye - nn)) @ rel
    for i in range(4):
        for j in range(i):
            vi, vj = NHAT[j] + NHAT[i] / 3, NHAT[i] + NHAT[j] / 3
            row_a = (vi @ rel_a[i] + vj @ rel_a[j]) / r
            row_b = -(vi @ rel_b[i] + vj @ rel_b[j]) / r
            mat += K0 * scale * (np.outer(row_a.conj(), row_a)
                                 + np.outer(row_b.conj(), row_b))
            c = (phase[i] + phase[j]) * np.outer(row_a.conj(), row_b)
            mat += KAPPA0 * scale * (c + c.conj().T)
    return mat


def modes(q, r):
    return np.linalg.eigvalsh(dynamical(q, r))


def ta_x(r, k0=K0):
    return 4 * morse_d1(r) / r + 32 / 3 * k0 * (R0 / r)**POWER / r**2


def gamma_x_zero_pressure(k0=K0, p=POWER):
    return (p + 2) / 6 - morse_d2(R0) * R0**2 / (16 * k0)


def long_wave_f(r):
    t = morse_d1(r) / r
    a = 2 * (morse_d2(r) - t) / 3
    b = 32 * (K0 + 2 * KAPPA0) * (R0 / r)**POWER / (27 * r * r)
    return a + b + 2 * t - (a - 2 * b)**2 / (a + 4 * b + 2 * t)


def log_slope(func, r=R0, d=1e-3):
    """gamma from a function giving M w^2 at bond length r."""
    up, down = func(r * (1 + d)), func(r * (1 - d))
    return -(np.log(up) - np.log(down)) / (6 * np.log((1 + d) / (1 - d)))


def mev(stiffness):
    return 1e3 * np.sqrt(stiffness * HB2M)


X, L, G = (1, 0, 0), (0.5, 0.5, 0.5), (0, 0, 0)
small, double = make_cell(1), make_cell(2)

# full spectra: supercell derivatives against the dynamical matrix
folded = [(h, k, l) for h in (0, 0.5) for k in (0, 1) for l in (0, 1)]
folded[folded.index((0, 1, 1))] = (1, 0, 0)   # same point of the zone
worst = 0.0
for r in (R0, 0.97 * R0):
    numeric = hessian_eigenvalues(r, double)
    derived = np.sort(np.concatenate([modes(q, r) for q in folded]))
    worst = max(worst, np.abs(numeric - derived).max())
assert worst < 2e-3                           # finite-step error, eV/A^2

# pressure from the energy of the undisplaced crystal (four primitive cells)
still = np.zeros((1, 8, 3))
rp, dr = 0.97 * R0, 1e-4
p_num = -(energy(rp + dr, still, small)[0] - energy(rp - dr, still, small)[0]) \
    / (4 * (volume(rp + dr) - volume(rp - dr)))
assert abs(p_num / pressure(rp) - 1) < 1e-5


def ta_numeric(r, **kw):
    """Three translations come first, then the sixfold TA(X) level."""
    ev = hessian_eigenvalues(r, small, **kw)
    assert np.ptp(ev[3:9]) < 1e-3 and ev[9] > ev[8] + 1
    return ev[3:9].mean()


for r in (R0, 0.97 * R0):
    assert abs(ta_numeric(r) - ta_x(r)) < 1e-3
gam_num = log_slope(ta_numeric)
gam_x = gamma_x_zero_pressure()
assert abs(gam_num - gam_x) < 5e-3 and gam_x < 0
K_STIFF = 2.7
gam_stiff_num = log_slope(lambda r: ta_numeric(r, k0=K_STIFF))
gam_stiff = gamma_x_zero_pressure(k0=K_STIFF)
assert abs(gam_stiff_num - gam_stiff) < 5e-3 and gam_stiff > 0

# cause: same compression with and without force in the bonds
r_c = 0.99 * R0
ta_0, ta_forced = ta_numeric(R0), ta_numeric(r_c)
ta_unforced = ta_numeric(r_c, rmin=r_c)
assert ta_forced < ta_0 < ta_unforced

# displacement pattern: sideways motion of every bond
pattern = np.zeros((1, 8, 3))
pattern[0, :4, 1] = np.where(small[0][:, 0] % 4 == 0, 1, -1)
pattern[0, 4:, 2] = np.where(small[1][:, 0] % 4 == 1, 1, -1)
e_still = energy(R0, still, small)[0]


def frozen_ratio(u):
    """Nonlinear energy over harmonic energy for eight atoms moved by u."""
    return (energy(R0, u * pattern, small)[0] - e_still) / (4 * ta_x(R0) * u * u)


stretch = np.linalg.norm(bond_vectors(R0, 1e-3 * pattern, small), axis=-1) - R0
assert np.abs(stretch).max() < 1e-6 and abs(frozen_ratio(1e-3) - 1) < 1e-4

# L point, long waves, other modes
for r in (R0, 0.97 * R0):
    assert np.allclose(modes(L, r)[:2], ta_x(r) / 2, atol=1e-8)
    q = 0.01
    assert abs(modes((q, 0, 0), r)[0] / (long_wave_f(r) * np.pi**2 * q * q / 4)
               - 1) < 1e-3
gam_long = log_slope(long_wave_f)
assert gam_long > 0


def gam_ta(q):
    return log_slope(lambda r: modes((q, 0, 0), r)[0])


q_cross = brentq(gam_ta, 0.02, 1.0, xtol=1e-6)
vectors = np.linalg.eigh(dynamical(X, R0))[1]
x_weight = (np.abs(vectors[[0, 3]])**2).sum(axis=0)
assert np.allclose(x_weight, [0, 0, 1, 1, 0, 0], atol=1e-8)
gam_all_x = log_slope(lambda r: modes(X, r))
gam_raman = log_slope(lambda r: modes(G, r)[5])
assert gam_all_x[2] > 0 and gam_all_x[4] > 0 and gam_raman > 0

# zone grid: share of softening modes, stability, vibrational pressure
recip = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])


def grid(n):
    f = (np.arange(n) + 0.5) / n
    return np.array([[x, y, z] for x in f for y in f for z in f]) @ recip


fine, coarse = grid(6), grid(4)


def spectrum(r, points):
    return np.array([modes(q, r) for q in points])


d = 1e-3
lam_up, lam_dn = spectrum(R0 * (1 + d), fine), spectrum(R0 * (1 - d), fine)
gam_grid = -np.log(lam_up / lam_dn) / (6 * np.log((1 + d) / (1 - d)))
share_soft = (gam_grid < 0).mean()


def free_energy(lam):
    hw = np.sqrt(lam * HB2M)
    return (hw / 2 + KT * np.log1p(-np.exp(-hw / KT))).sum() / len(lam)


p_vib = -(free_energy(lam_up) - free_energy(lam_dn)) \
    / (volume(R0 * (1 + d)) - volume(R0 * (1 - d)))
bulk = -volume(R0) * (pressure(R0 + dr) - pressure(R0 - dr)) \
    / (volume(R0 + dr) - volume(R0 - dr))
shift_vib = -gam_x * p_vib / bulk             # relative change of w at TA(X)
hw_x = mev(ta_x(R0)) / 1e3
u_rms = np.sqrt(HB2M / (2 * hw_x) / np.tanh(hw_x / (2 * KT)))


def r_at(p_gpa):
    return brentq(lambda r: pressure(r) * GPA - p_gpa, 0.9 * R0, 1.001 * R0)


r10 = r_at(10.0)
assert spectrum(r10, fine).min() > 0
r_zero = brentq(ta_x, 0.9 * R0, R0)
r_first = brentq(lambda r: min(spectrum(r, coarse).min(), modes(X, r)[0],
                               modes(L, r)[0]), 0.9 * R0, r10, xtol=1e-5)

print(f"bond length r0 = {R0} A; mass = {MASS} u")
print(f"Morse depth = {DEPTH} eV; range parameter = {ALPHA} 1/A")
print(f"K0 = {K0} eV; kappa0 = {KAPPA0} eV; power p = {POWER:.0f}")
print(f"bond stiffness V''(r0) = {morse_d2(R0):.3f} eV/A^2")
print(f"bulk modulus = {bulk:.4f} eV/A^3 = {bulk*GPA:.1f} GPa")
print(f"largest spectrum mismatch = {worst:.1e} eV/A^2")
print(f"TA(X) stiffness, formula = {ta_x(R0):.4f} eV/A^2")
print(f"TA(X) stiffness, supercell = {ta_0:.4f} eV/A^2")
print(f"gamma TA(X): angle part = {(POWER+2)/6:+.3f}")
print(f"gamma TA(X): bond part = {gam_x-(POWER+2)/6:+.3f}")
print(f"gamma TA(X), formula = {gam_x:+.3f}")
print(f"gamma TA(X), supercell = {gam_num:+.3f}")
print(f"stiff angles K0 = {K_STIFF} eV: gamma formula = {gam_stiff:+.3f}")
print(f"stiff angles K0 = {K_STIFF} eV: gamma supercell = {gam_stiff_num:+.3f}")
for p in (0, 4, 12):
    print(f"gamma TA(X) if p = {p}: {gamma_x_zero_pressure(p=p):+.3f}")
p_flip = 6 * morse_d2(R0) * R0**2 / (16 * K0) - 2
print(f"power p at which gamma TA(X) = 0: {p_flip:.2f}")
print(f"bonds 1% shorter, with bond force: {ta_forced:.4f} eV/A^2")
print(f"bonds 1% shorter, force removed: {ta_unforced:.4f} eV/A^2")
print(f"gamma TA(L) = {log_slope(lambda r: modes(L, r)[0]):+.3f}")
print(f"gamma TA [100], long-wave limit = {gam_long:+.3f}")
for q in (0.2, 0.4, 0.6, 0.8, 1.0):
    print(f"gamma TA [100] at q = {q:.1f} (2pi/a): {gam_ta(q):+.3f}")
print(f"gamma changes sign at q = {q_cross:.3f} (2pi/a)")
print(f"gamma LA(X) = {gam_all_x[2]:+.3f}; TO(X) = {gam_all_x[4]:+.3f}")
print(f"gamma optical(Gamma) = {gam_raman:+.3f}")
print(f"share of modes with gamma < 0 (6x6x6 grid) = {100*share_soft:.1f} %")
for p_gpa in (0.0, 5.0, 10.0):
    r = r_at(p_gpa)
    ev = modes(X, r)
    print(f"P = {p_gpa/GPA:.4f} eV/A^3 = {p_gpa:.0f} GPa: r = {r:.4f} A")
    print(f"  volume ratio = {(r/R0)**3:.4f}")
    print(f"  bond term = {4*morse_d1(r)/r+0.0:.3f} eV/A^2")
    print(f"  angle term = {ta_x(r)-4*morse_d1(r)/r:.3f} eV/A^2")
    thz = mev(ev[0]) * 1e-3 * sc.e / sc.h / 1e12
    print(f"  TA(X) = {mev(ev[0]):.2f} meV = {thz:.3f} THz")
    print(f"  LA(X) = {mev(ev[2]):.2f} meV; TO(X) = {mev(ev[4]):.2f} meV")
print(f"gamma TA(X) at 10 GPa = {log_slope(ta_x, r10):+.3f}")
print(f"TA(X) reaches zero at r = {r_zero:.4f} A, {pressure(r_zero)*GPA:.1f} GPa")
print(f"first unstable sampled mode at {pressure(r_first)*GPA:.1f} GPa")
print(f"vibrational pressure incl. zero-point part, 300 K = {p_vib*GPA:.3f} GPa")
print(f"its relative shift of TA(X) frequency = {100*shift_vib:+.2f} %")
print(f"thermal amplitude, TA(X) oscillator, 300 K = {u_rms:.4f} A")
print(f"anharmonic energy excess there, pattern A along y, B along z only = {100*(frozen_ratio(u_rms)-1):+.2f} %")
print("all tests passed")
```

Printed output:

```
bond length r0 = 2.35 A; mass = 28.0 u
Morse depth = 2.3 eV; range parameter = 1.5 1/A
K0 = 1.2 eV; kappa0 = 0.5 eV; power p = 8
bond stiffness V''(r0) = 10.350 eV/A^2
bulk modulus = 0.6357 eV/A^3 = 101.9 GPa
largest spectrum mismatch = 6.3e-06 eV/A^2
TA(X) stiffness, formula = 2.3178 eV/A^2
TA(X) stiffness, supercell = 2.3178 eV/A^2
gamma TA(X): angle part = +1.667
gamma TA(X): bond part = -2.977
gamma TA(X), formula = -1.310
gamma TA(X), supercell = -1.310
stiff angles K0 = 2.7 eV: gamma formula = +0.344
stiff angles K0 = 2.7 eV: gamma supercell = +0.344
gamma TA(X) if p = 0: -2.644
gamma TA(X) if p = 4: -1.977
gamma TA(X) if p = 12: -0.644
power p at which gamma TA(X) = 0: 15.86
bonds 1% shorter, with bond force: 2.1219 eV/A^2
bonds 1% shorter, force removed: 2.5628 eV/A^2
gamma TA(L) = -1.310
gamma TA [100], long-wave limit = +0.214
gamma TA [100] at q = 0.2 (2pi/a): +0.131
gamma TA [100] at q = 0.4 (2pi/a): -0.129
gamma TA [100] at q = 0.6 (2pi/a): -0.567
gamma TA [100] at q = 0.8 (2pi/a): -1.068
gamma TA [100] at q = 1.0 (2pi/a): -1.310
gamma changes sign at q = 0.318 (2pi/a)
gamma LA(X) = +1.486; TO(X) = +1.679
gamma optical(Gamma) = +1.480
share of modes with gamma < 0 (6x6x6 grid) = 24.7 %
P = 0.0000 eV/A^3 = 0 GPa: r = 2.3500 A
  volume ratio = 1.0000
  bond term = 0.000 eV/A^2
  angle term = 2.318 eV/A^2
  TA(X) = 18.60 meV = 4.498 THz
  LA(X) = 51.97 meV; TO(X) = 64.49 meV
P = 0.0312 eV/A^3 = 5 GPa: r = 2.3155 A
  volume ratio = 0.9566
  bond term = -0.668 eV/A^2
  angle term = 2.688 eV/A^2
  TA(X) = 17.37 meV = 4.199 THz
  LA(X) = 55.47 meV; TO(X) = 69.37 meV
P = 0.0624 eV/A^3 = 10 GPa: r = 2.2868 A
  volume ratio = 0.9215
  bond term = -1.319 eV/A^2
  angle term = 3.044 eV/A^2
  TA(X) = 16.05 meV = 3.880 THz
  LA(X) = 58.53 meV; TO(X) = 73.59 meV
gamma TA(X) at 10 GPa = -2.458
TA(X) reaches zero at r = 2.1712 A, 40.9 GPa
first unstable sampled mode at 40.9 GPa
vibrational pressure incl. zero-point part, 300 K = 0.813 GPa
its relative shift of TA(X) frequency = +1.05 %
thermal amplitude, TA(X) oscillator, 300 K = 0.1078 A
anharmonic energy excess there, pattern A along y, B along z only = -0.06 %
all tests passed
```
